# Autocatalytic Precursor Decomposition: Sigmoidal Conversion and Logarithmic Induction Time: a numerical check

```python
"""
Precursor decomposition catalysed by its own product.
  A -> B       rate k1*[A]
  A + B -> 2B  rate k2*[A]*[B]
Result under test, with X = converted fraction of the initial precursor:
  X(t) = (exp(L t) - 1) / (exp(L t) + 1/r)
  r = (b0 + k1/k2)/a0,   L = k1 + k2*(a0 + b0)
  induction time (steepest tangent meets X = 0), for r < 1:
  t_ind = (ln(1/r) - 2(1-r)/(1+r)) / L
a0, b0: initial precursor and product (mol/L); k1 in 1/s; k2 in L/(mol s).
The tests integrate the mass-action equations or use quadrature.
"""
import numpy as np
from scipy.constants import R as GAS_CONSTANT
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

# Rough model values for an acid-releasing sulfonate ester in solution
A0 = 0.1             # mol/L
SEED = 1e-4          # mol/L
K1 = 1e-7            # 1/s
K2 = 1e-2            # L/(mol s)
TEMPERATURE = 373.0  # K
ACTIVATION = 110e3   # J/mol, used for both paths
HEAT = 50e3          # J/mol, magnitude of reaction heat
HEAT_CAPACITY = 1.7e3  # J/(L K)
GROWTH = K2 * A0     # 1/s


def parameters(seed, k_spont=K1, precursor=A0):
    ratio = (seed + k_spont / K2) / precursor
    return ratio, k_spont + K2 * (precursor + seed)


def conversion(t, seed):
    r, lam = parameters(seed)
    e = np.exp(lam * t)
    return (e - 1) / (e + 1 / r)


def time_to(x, seed, precursor=A0):
    r, lam = parameters(seed, precursor=precursor)
    return np.log((1 + x / r) / (1 - x)) / lam


def induction(seed, k_spont=K1):
    r, lam = parameters(seed, k_spont)
    return (np.log(1 / r) - 2 * (1 - r) / (1 + r)) / lam


def simulate(seed, k_spont=K1, base=0.0, loss=0.0, rise=0.0,
             offset=0.0, t_end=2e4, stop_half=False):
    """Integrate precursor and product; base binds product, rise is
    the temperature change at full conversion without heat exchange."""
    def rates(t, y):
        a, b = y
        temp = TEMPERATURE + offset + rise * (A0 - a) / A0
        factor = np.exp(ACTIVATION / GAS_CONSTANT
                        * (1 / TEMPERATURE - 1 / temp))
        rate = factor * (k_spont + K2 * max(b - base, 0.0)) * a
        return [-rate, rate - loss * b]

    def half(t, y):
        return y[0] - A0 / 2
    half.terminal = stop_half
    sol = solve_ivp(rates, (0, t_end), [A0, seed], method="DOP853",
                    rtol=1e-11, atol=1e-16, max_step=50.0,
                    dense_output=not stop_half, events=half)
    assert sol.success
    return sol


def half_time(seed, **options):
    sol = simulate(seed, stop_half=True, t_end=4e4, **options)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def measure_sigmoid(seed, k_spont=K1):
    """Find steepest point and tangent intercept on the integrated curve."""
    sol = simulate(seed, k_spont)

    def x_num(t):
        return 1 - sol.sol(t)[0] / A0

    def slope(t):
        return (x_num(t + 5.0) - x_num(t - 5.0)) / 10.0
    grid = np.arange(50.0, 19950.0, 50.0)
    guess = grid[np.argmax(slope(grid))]
    best = minimize_scalar(lambda t: -slope(t) / GROWTH, method="bounded",
                           bounds=(guess - 60, guess + 60),
                           options={"xatol": 1e-3})
    t_star = best.x
    return (t_star, x_num(t_star), slope(t_star),
            t_star - x_num(t_star) / slope(t_star))


# Conversion curve against direct integration, seeded and unseeded
times = np.linspace(0, 2e4, 201)
curve_error = 0.0
for seed in (SEED, 0.0, 0.03):
    numeric = 1 - simulate(seed).sol(times)[0] / A0
    curve_error = max(curve_error,
                      np.max(np.abs(numeric - conversion(times, seed))))
assert curve_error < 1e-7

# Times to given conversions against quadrature of 1/rate
for x in (0.05, 0.5, 0.95):
    integral = quad(lambda z: 1 / ((K1 + K2 * (SEED + A0 * z)) * (1 - z)),
                    0, x, points=[0.001, 0.01], epsrel=1e-10, limit=200)[0]
    assert abs(integral / time_to(x, SEED) - 1) < 1e-7

# Inflection and induction time from the integrated curve
r0, lam0 = parameters(SEED)
t_star, x_star, s_star, t_ind = measure_sigmoid(SEED)
assert abs(t_star - np.log(1 / r0) / lam0) < 1.0
assert abs(x_star - (1 - r0) / 2) < 1e-3
assert abs(s_star / (lam0 * (1 + r0) / 4) - 1) < 1e-4
assert abs(t_ind - induction(SEED)) < 0.1

# The sigmoid exists for r < 1 and is lost for r > 1
short = np.arange(0, 2001, 5.0)
step_low = np.diff(1 - simulate(0.08).sol(short)[0] / A0)
step_high = np.diff(1 - simulate(0.15).sol(short)[0] / A0)
assert np.argmax(step_low) > 5
assert np.all(np.diff(step_high) < 0)

# Seed scan: full formula, small-r form, saturation
scan = []
for seed in (1e-3, 1e-4, 1e-5, 1e-6, 0.0):
    measured = measure_sigmoid(seed)[3]
    r, _ = parameters(seed)
    simple = (np.log(1 / r) - 2) / GROWTH
    assert abs(measured - induction(seed)) < 0.1
    assert abs(measured - simple) * GROWTH < r * abs(np.log(r))
    scan.append((seed, measured, simple))
assert scan[4][1] - scan[3][1] < 0.1 * (scan[1][1] - scan[0][1])

# Without the spontaneous path each decade of seed costs the same time
pure = [measure_sigmoid(s, 0.0)[3] for s in (1e-4, 1e-5, 1e-6)]
decades = np.diff(pure)
decade_law = np.log(10) / GROWTH
assert np.all(np.abs(decades / decade_law - 1) < 3e-3)


def order_half_time(order, r):
    """Half-conversion time in units 1/(k2 a0) for rate (r+X)^n (1-X)."""
    return quad(lambda y: np.exp(y * (1 - order)) / (1 + r - np.exp(y)),
                np.log(r), np.log(r + 0.5), epsrel=1e-10, limit=200)[0]


order_steps = {}
for order in (2 / 3, 1.0, 1.5):
    order_steps[order] = np.diff([order_half_time(order, r)
                                  for r in (1e-3, 1e-4, 1e-5)])
    ratio = order_steps[order][1] / order_steps[order][0]
    assert abs(ratio / 10 ** (order - 1) - 1) < 0.03

# Neglected effects for the example
t_half = half_time(SEED)
assert abs(t_half / time_to(0.5, SEED) - 1) < 1e-7
t_warm = half_time(SEED, offset=1.0)
rise = A0 * HEAT / HEAT_CAPACITY
t_exo = half_time(SEED, rise=rise)
t_endo = half_time(SEED, rise=-rise)
assert max(abs(t_exo - t_half), abs(t_endo - t_half)) < t_half - t_warm

base_low, base_high = 0.5 * SEED, 2 * SEED
t_base_low = half_time(SEED, base=base_low)
assert abs(t_base_low / time_to(0.5, SEED - base_low) - 1) < 1e-5
t_base_high = half_time(SEED, base=base_high)
missing = base_high - SEED
wait = -np.log(1 - missing / A0) / K1
left = A0 - missing
expected = wait + time_to(1 - 0.5 * A0 / left, 0.0, precursor=left)
assert abs(t_base_high / expected - 1) < 1e-4

loss_slow, loss_fast = 0.02 * GROWTH, 1.5 * GROWTH
t_loss = half_time(SEED, loss=loss_slow)
assert t_loss > t_half
x_quenched = 1 - simulate(SEED, loss=loss_fast).y[0, -1] / A0
assert x_quenched < 0.02
t_order = {n: order_half_time(n, r0) / GROWTH for n in (0.9, 1.1)}
assert t_order[0.9] < t_half < t_order[1.1]

print(f"Initial precursor a0 = {A0:.3f} mol/L; seed b0 = {SEED:.1e} mol/L")
print(f"k1 = {K1:.1e} 1/s; k2 = {K2:.1e} L/(mol s); T = {TEMPERATURE:.0f} K")
print(f"Growth constant k2*a0 = {GROWTH:.3e} 1/s")
print(f"Crossover seed k1/k2 = {K1 / K2:.1e} mol/L")
print(f"r = {r0:.4e} (no unit); lambda = {lam0:.5e} 1/s")
print(f"Largest curve error against integration = {curve_error:.1e}")
for t in (0, 2000, 4000, 5000, 6000, 7000, 8000, 10000, 12000):
    print(f"Conversion at {t:5d} s = {100 * conversion(t, SEED):.3f} %")
for x in (0.05, 0.5, 0.95):
    print(f"Time to {100 * x:.0f} % conversion = {time_to(x, SEED):.0f} s")
print(f"Inflection time = {t_star:.0f} s; conversion = {100 * x_star:.2f} %")
print(f"Greatest slope = {s_star:.4e} 1/s")
print(f"Induction time = {t_ind:.0f} s = {t_ind / 3600:.2f} h")
print(f"Conversion at induction time = {100 * conversion(t_ind, SEED):.1f} %")
for seed, measured, simple in scan:
    print(f"Seed {seed:.0e} mol/L: t_ind = {measured:.0f} s;"
          f" small-r form = {simple:.0f} s")
print(f"k1 = 0, seed 1e-4 to 1e-5 mol/L: added delay = {decades[0]:.1f} s")
print(f"k1 = 0, seed 1e-5 to 1e-6 mol/L: added delay = {decades[1]:.1f} s")
print(f"ln(10)/(k2*a0) = {decade_law:.1f} s")
print("Added half-time for r 1e-3 to 1e-4, then 1e-4 to 1e-5:")
for order, steps in order_steps.items():
    print(f"  order {order:.3f}: {steps[0]:.3f}, {steps[1]:.3f}"
          " in units 1/(k2*a0)")
print(f"Activation energy = {ACTIVATION / 1e3:.0f} kJ/mol")
print(f"Reaction heat size = {HEAT / 1e3:.0f} kJ/mol;"
      f" heat capacity = {HEAT_CAPACITY / 1e3:.1f} kJ/(L K)")
print(f"Half-time, bath 1 K too warm = {t_warm:.0f} s")
print(f"Adiabatic temperature change = {rise:.2f} K")
print(f"Half-time, adiabatic exothermic = {t_exo:.0f} s")
print(f"Half-time, adiabatic endothermic = {t_endo:.0f} s")
print(f"Half-time, base {base_low:.1e} mol/L = {t_base_low:.0f} s")
print(f"Half-time, base {base_high:.1e} mol/L = {t_base_high:.0f} s")
print(f"  of which neutralising the excess base = {wait:.0f} s")
print(f"Half-time, acid loss {loss_slow:.1e} 1/s = {t_loss:.0f} s")
print(f"Acid loss {loss_fast:.1e} 1/s: conversion at 20000 s"
      f" = {100 * x_quenched:.2f} %")
for order, value in t_order.items():
    print(f"Half-time, catalytic order {order:.1f} = {value:.0f} s")
print("success")
```

Output:

```
Initial precursor a0 = 0.100 mol/L; seed b0 = 1.0e-04 mol/L
k1 = 1.0e-07 1/s; k2 = 1.0e-02 L/(mol s); T = 373 K
Growth constant k2*a0 = 1.000e-03 1/s
Crossover seed k1/k2 = 1.0e-05 mol/L
r = 1.1000e-03 (no unit); lambda = 1.00110e-03 1/s
Largest curve error against integration = 8.1e-16
Conversion at     0 s = 0.000 %
Conversion at  2000 s = 0.699 %
Conversion at  4000 s = 5.585 %
Conversion at  5000 s = 14.006 %
Conversion at  6000 s = 30.802 %
Conversion at  7000 s = 54.816 %
Conversion at  8000 s = 76.762 %
Conversion at 10000 s = 96.074 %
Conversion at 12000 s = 99.451 %
Time to 5 % conversion = 3885 s
Time to 50 % conversion = 6807 s
Time to 95 % conversion = 9747 s
Inflection time = 6805 s; conversion = 49.94 %
Greatest slope = 2.5055e-04 1/s
Induction time = 4812 s = 1.34 h
Conversion at induction time = 11.9 %
Seed 1e-03 mol/L: t_ind = 2609 s; small-r form = 2595 s
Seed 1e-04 mol/L: t_ind = 4812 s; small-r form = 4812 s
Seed 1e-05 mol/L: t_ind = 6517 s; small-r form = 6517 s
Seed 1e-06 mol/L: t_ind = 7115 s; small-r form = 7115 s
Seed 0e+00 mol/L: t_ind = 7210 s; small-r form = 7210 s
k1 = 0, seed 1e-4 to 1e-5 mol/L: added delay = 2303.2 s
k1 = 0, seed 1e-5 to 1e-6 mol/L: added delay = 2302.9 s
ln(10)/(k2*a0) = 2302.6 s
Added half-time for r 1e-3 to 1e-4, then 1e-4 to 1e-5:
  order 0.667: 0.161, 0.075 in units 1/(k2*a0)
  order 1.000: 2.307, 2.303 in units 1/(k2*a0)
  order 1.500: 136.837, 432.482 in units 1/(k2*a0)
Activation energy = 110 kJ/mol
Reaction heat size = 50 kJ/mol; heat capacity = 1.7 kJ/(L K)
Half-time, bath 1 K too warm = 6191 s
Adiabatic temperature change = 2.94 K
Half-time, adiabatic exothermic = 6623 s
Half-time, adiabatic endothermic = 7007 s
Half-time, base 5.0e-05 mol/L = 7415 s
Half-time, base 2.0e-04 mol/L = 19221 s
  of which neutralising the excess base = 10005 s
Half-time, acid loss 2.0e-05 1/s = 6932 s
Acid loss 1.5e-03 1/s: conversion at 20000 s = 0.75 %
Half-time, catalytic order 0.9 = 4865 s
Half-time, catalytic order 1.1 = 9847 s
success
```
